# Irreducible tensor operators: rank and order rules and the quadrupolar evolution of a spin 3/2

## Premises and conventions

A single spin of quantum number $I$ has the states $|m\rangle$, $m=I,I-1,\dots,-I$. The spin operators are dimensionless, with $[I_x,I_y]=iI_z$ and $I_\pm=I_x\pm iI_y$. The phases of the states are fixed by

$$\langle m\pm1|I_\pm|m\rangle=\sqrt{I(I+1)-m(m\pm1)} .$$

Hamiltonians are divided by $\hbar$ and are therefore angular frequencies. The operators on the spin form a vector space of dimension $(2I+1)^2$, with scalar product $(A|B)=\mathrm{Tr}(A^\dagger B)$ and norm $\|A\|=(A|A)^{1/2}$. A hat denotes the commutator map, $\hat AB=[A,B]$.

The dynamical results hold under three premises, stated in the frame that rotates at the carrier frequency about the static field, which lies along $z$.

**P1. Unitary motion.** The density operator obeys $\dot\rho=-i[H,\rho]$, without relaxation. For constant $H$, each operator in the expansion of $\rho$ changes as $A\to e^{-iHt}Ae^{iHt}$. The arrow has this meaning throughout.

**P2. Secular free evolution.** Between pulses the Hamiltonian is a constant $H_0$ with $[H_0,I_z]=0$.

**P3. Hard pulses.** During a pulse of length $\tau$ the Hamiltonian is $H_0+\omega_1\,\mathbf n\cdot\mathbf I$, with $\mathbf n=(-\sin\varphi,\cos\varphi,0)$. Thus $\varphi=0$ is a pulse about $y$ and $\varphi=-\pi/2$ a pulse about $x$. A hard pulse is the limit $\tau\to0$ at fixed flip angle $\beta=\omega_1\tau$.

The irreducible tensor operators $T_{lq}$, of **rank** $l=0,1,\dots,2I$ and **order** $q=l,l-1,\dots,-l$, are defined by

$$T_{ll}=(-1)^l\frac{I_+^{\,l}}{\|I_+^{\,l}\|},\qquad T_{l,q-1}=\frac{[I_-,T_{lq}]}{\sqrt{l(l+1)-q(q-1)}}\quad(q>-l).\tag{1}$$

For an operator $A=\sum c_{lq}T_{lq}$, the *weight of rank* $l$ is $\sum_q|c_{lq}|^2$ and the *weight of order* $q$ is $\sum_l|c_{lq}|^2$.

The reduced Wigner matrix is $d^{\,l}_{q'q}(\beta)=\langle lq'|e^{-i\beta J_y}|lq\rangle$, where $\mathbf J$ is an angular momentum of quantum number $l$ with the phases fixed above.

## Statement

**1. Basis.** The $(2I+1)^2$ operators $T_{lq}$ are an orthonormal basis of the operator space. They satisfy

$$[I_z,T_{lq}]=q\,T_{lq},\qquad [I_\pm,T_{lq}]=\sqrt{l(l+1)-q(q\pm1)}\;T_{l,q\pm1},\tag{2}$$

and $T_{lq}^\dagger=(-1)^qT_{l,-q}$.

**2. A hard pulse keeps the rank.** It mixes the orders within each rank through the Wigner rotation matrix $\mathcal D^{\,l}$:

$$T_{lq}\to\sum_{q'}T_{lq'}\,\mathcal D^{\,l}_{q'q},\qquad \mathcal D^{\,l}_{q'q}=e^{-i(q'-q)\varphi}\,d^{\,l}_{q'q}(\beta).\tag{3}$$

The weight of each rank is conserved.

**3. Secular evolution keeps the order.** It turns $T_{lq}$ into a combination of the $T_{l'q}$ with the same $q$. The weight of each order is conserved.

**4. A quadrupolar coupling changes the rank in steps of one.** Let

$$H_0=\Omega I_z+H_Q,\qquad H_Q=\frac{\Delta}{2}\left[I_z^2-\frac{I(I+1)}{3}\right],\tag{4}$$

where $\Omega$ is the resonance offset and $\Delta$ the coupling constant. Then $[H_Q,T_{lq}]$ is a combination of $T_{l-1,q}$ and $T_{l+1,q}$, a term being absent if its indices lie outside the basis. The offset multiplies an operator of order $q$ by $e^{-iq\Omega t}$.

**5. Spin 3/2.** For $I=3/2$ the Hamiltonian (4) has a central transition at $\Omega$ and two satellite transitions at $\Omega\pm\Delta$. The upper sign belongs to the transition between $m=3/2$ and $m=1/2$. For $\Omega=0$, and with $\theta=\Delta t$,

$$T_{11}\to f_1\,T_{11}-i f_2\,T_{21}+f_3\,T_{31},\tag{5}$$

$$f_1=\frac{3\cos\theta+2}{5},\qquad f_2=\sqrt{\frac35}\,\sin\theta,\qquad f_3=\frac{\sqrt6}{5}\,(\cos\theta-1).\tag{6}$$

Reversing the sign of $\Delta$ reverses the sign of the $T_{21}$ term and leaves the other two unchanged.

## Proofs

### 1. The basis

The cyclic invariance of the trace gives $(A|[I_a,B])=([I_a,A]|B)$ for $a=x,y,z$, so the three maps $\hat I_a$ are Hermitian on the operator space. The Jacobi identity gives $[\hat I_x,\hat I_y]=i\hat I_z$ and its cyclic permutations. The $\hat I_a$ are therefore the components of an angular momentum whose state vectors are operators.

The theory of angular momentum multiplets then applies. A unit vector that is annihilated by the raising operator and has $z$ component $l$ generates, by repeated lowering, $2l+1$ orthonormal vectors. All of them are eigenvectors of the squared angular momentum with eigenvalue $l(l+1)$.

The operator $I_+^{\,l}$ supplies such a vector. It commutes with $I_+$, and $[I_z,I_+]=I_+$ together with the product rule for commutators gives $[I_z,I_+^{\,l}]=l\,I_+^{\,l}$. It is nonzero for $l\le2I$, because it carries $|-I\rangle$ into a positive multiple of $|-I+l\rangle$. Definition (1) normalises this vector and lowers it with the standard coefficients, which proves (2) and the orthonormality within one rank.

Operators of different rank are orthogonal, since they belong to different eigenvalues of the Hermitian map $\hat I_x^2+\hat I_y^2+\hat I_z^2$. Their total number is

$$\sum_{l=0}^{2I}(2l+1)=(2I+1)^2 ,$$

which is the dimension of the space. The set is thus complete, and the expansion coefficients of an operator $A$ are $c_{lq}=(T_{lq}|A)$.

The matrix element of the first relation in (2) reads

$$(m'-m-q)\,\langle m'|T_{lq}|m\rangle=0 .$$

Hence $T_{lq}$ connects states with $m'-m=q$. Order zero describes populations, and order $q\ne0$ describes $q$-quantum coherence.

For the adjoint, put $T'_{lq}=(-1)^qT_{l,-q}^\dagger$. The identities $[I_z,A^\dagger]=-[I_z,A]^\dagger$ and $[I_\pm,A^\dagger]=-[I_\mp,A]^\dagger$ show that the $T'_{lq}$ also satisfy (2). Each pair $(l,q)$ occurs once in the basis, so $T'_{lq}=\kappa_lT_{lq}$, where the ladder relations make $\kappa_l$ independent of $q$. All the matrices in (1) are real and $T_{l0}$ is diagonal, so $T_{l0}^\dagger=T_{l0}$ and $\kappa_l=1$.

### 2. Hard pulses

Write $V=\omega_1\,\mathbf n\cdot\mathbf I$. The propagator of the pulse is $U_p=e^{-i(H_0+V)\tau}$, and the pure rotation is $R=e^{-iV\tau}$. Differentiating $e^{-iV(\tau-s)}e^{-i(H_0+V)s}$ with respect to $s$ and integrating from $0$ to $\tau$ gives

$$U_p-R=-i\int_0^\tau e^{-iV(\tau-s)}\,H_0\,e^{-i(H_0+V)s}\,ds .$$

Unitary factors leave the norm unchanged, so

$$\|U_p-R\|\le\tau\,\|H_0\| .\tag{7}$$

In the limit P3 the propagator is therefore $R$. Since $e^{-i\varphi I_z}I_ye^{i\varphi I_z}=\mathbf n\cdot\mathbf I$, it factorises as

$$R=e^{-i\varphi I_z}\,e^{-i\beta I_y}\,e^{i\varphi I_z}.$$

For each component, $e^{-i\chi I_a}Ae^{i\chi I_a}=e^{-i\chi\hat I_a}A$, because both sides solve $dX/d\chi=-i[I_a,X]$ with $X(0)=A$. Consequently

$$R\,T_{lq}R^\dagger=e^{-i\varphi\hat I_z}\,e^{-i\beta\hat I_y}\,e^{i\varphi\hat I_z}\,T_{lq}.$$

By (2), the $\hat I_a$ map the operators of rank $l$ among themselves and act on them as the matrices of an angular momentum $l$. Taken from right to left, the three factors contribute $e^{iq\varphi}$, $d^{\,l}_{q'q}(\beta)$ and $e^{-iq'\varphi}$, which is (3). The matrix $\mathcal D^{\,l}$ is unitary, so it conserves the weight of rank $l$.

Two cases of Wigner's formula for $d^{\,l}$ are used below:

$$d^{\,l}_{q'q}(\pi)=(-1)^{l-q}\delta_{q',-q},\qquad d^{\,l}_{lq}(\beta)=\binom{2l}{l+q}^{1/2}\left(\cos\frac\beta2\right)^{l+q}\left(-\sin\frac\beta2\right)^{l-q}.\tag{8}$$

### 3. Secular evolution

By P2, the propagator $U=e^{-iH_0t}$ commutes with $I_z$. Therefore

$$[I_z,\,UT_{lq}U^\dagger]=U\,[I_z,T_{lq}]\,U^\dagger=q\,UT_{lq}U^\dagger .$$

The evolved operator lies in the eigenspace of $\hat I_z$ with eigenvalue $q$, which is spanned by the $T_{l'q}$ with $|q|\le l'\le2I$. Conjugation by $U$ preserves the scalar product, so the weight in each of these eigenspaces is conserved.

### 4. Rank steps under a quadrupolar coupling

The two terms of (4) commute and can be applied separately. By (2), the offset term gives $e^{-i\Omega t\hat I_z}T_{lq}=e^{-iq\Omega t}T_{lq}$.

For $I=1/2$ the operator $H_Q$ vanishes. For $I\ge1$, lowering $I_+^2$ twice gives

$$[I_-,I_+^2]=-2(I_zI_++I_+I_z),\qquad [I_-,[I_-,I_+^2]]=4\,[3I_z^2-I(I+1)] ,$$

so $H_Q$ is a multiple of $T_{20}$. It remains to find the content of $C=[T_{20},T_{lq}]$.

The maps $\hat I_a$ act on a product of operators by the product rule, as a total angular momentum acts on two coupled parts. By the Clebsch–Gordan series, $C$ has order $q$ and its ranks $l'$ lie between $|l-2|$ and $l+2$.

A symmetry removes the even values of $l'-l$. Define the linear map

$$\tilde A=YA^{\mathsf T}Y^\dagger,\qquad Y=e^{-i\pi I_y},$$

where $\mathsf T$ denotes the transpose in the basis $|m\rangle$. This map reverses products: $\widetilde{AB}=\tilde B\tilde A$. Since $T_{lq}$ is real, its transpose equals its adjoint, $(-1)^qT_{l,-q}$. Equations (3) and (8) give $YT_{l,-q}Y^\dagger=(-1)^{l+q}T_{lq}$. Together these yield

$$\tilde T_{lq}=(-1)^l\,T_{lq},\qquad \tilde C=[\tilde T_{lq},\tilde T_{20}]=(-1)^{l+1}C .$$

Every rank $l'$ present in $C$ must then satisfy $(-1)^{l'}=(-1)^{l+1}$. Within the Clebsch–Gordan range this leaves $l'=l\pm1$.

### 5. Spin 3/2

Number the states $m=3/2,\,1/2,\,-1/2,\,-3/2$ from 1 to 4. Let $E_{jk}$ be the matrix with a one in row $j$ and column $k$ and zeros elsewhere. Then

$$I_+=\sqrt3\,E_{12}+2E_{23}+\sqrt3\,E_{34},\qquad I_+^2=2\sqrt3\,(E_{13}+E_{24}),\qquad I_+^3=6E_{14},$$

with squared norms 10, 24 and 36. Definition (1) gives

$$T_{22}=\frac{E_{13}+E_{24}}{\sqrt2},\qquad T_{33}=-E_{14},\qquad T_{32}=\frac{[I_-,T_{33}]}{\sqrt6}=\frac{E_{13}-E_{24}}{\sqrt2}.$$

The next lowering step uses

$$[I_-,E_{13}]=\sqrt3\,E_{23}-2E_{12},\qquad [I_-,E_{24}]=2E_{34}-\sqrt3\,E_{23}.$$

With $T_{21}=[I_-,T_{22}]/2$ and $T_{31}=[I_-,T_{32}]/\sqrt{10}$, the three operators of order one are

$$\begin{aligned}T_{11}&=-\frac{\sqrt3\,E_{12}+2E_{23}+\sqrt3\,E_{34}}{\sqrt{10}},\\ T_{21}&=-\frac{E_{12}-E_{34}}{\sqrt2},\\ T_{31}&=-\frac{E_{12}-\sqrt3\,E_{23}+E_{34}}{\sqrt5}.\end{aligned}\tag{9}$$

One more step gives $T_{10}=I_z/\sqrt5$ and $T_{20}=\tfrac12\,\mathrm{diag}(1,-1,-1,1)$, so that $H_Q=\Delta\,T_{20}$.

The eigenvalues of $H_Q$ are $\varepsilon_1=\varepsilon_4=\Delta/2$ and $\varepsilon_2=\varepsilon_3=-\Delta/2$. With the offset included, the differences between adjacent levels are $\Omega+\Delta$, $\Omega$ and $\Omega-\Delta$, which are the stated transition frequencies.

For $\Omega=0$, premise P1 gives $E_{jk}\to e^{-i(\varepsilon_j-\varepsilon_k)t}E_{jk}$. Thus $T_{11}$ evolves into

$$T_{11}(t)=-\frac{\sqrt3\,e^{-i\theta}E_{12}+2E_{23}+\sqrt3\,e^{i\theta}E_{34}}{\sqrt{10}} .$$

The $E_{jk}$ are orthonormal, so the projections on the operators (9) are

$$(T_{11}|T_{11}(t))=\frac{3e^{-i\theta}+4+3e^{i\theta}}{10}=\frac{3\cos\theta+2}{5},$$

$$(T_{21}|T_{11}(t))=\frac{\sqrt3\,(e^{-i\theta}-e^{i\theta})}{\sqrt{20}}=-i\sqrt{\frac35}\,\sin\theta,$$

$$(T_{31}|T_{11}(t))=\frac{\sqrt3\,(e^{-i\theta}-2+e^{i\theta})}{\sqrt{50}}=\frac{\sqrt6}{5}\,(\cos\theta-1).$$

By statement 3 there are no further components, which proves (5) and (6). Conservation of the weight of order one takes the form $f_1^2+f_2^2+f_3^2=1$.

The same matrices display the rank steps of statement 4:

$$[H_Q,T_{11}]=\Delta\sqrt{\tfrac35}\,T_{21},\qquad [H_Q,T_{21}]=\Delta\left(\sqrt{\tfrac35}\,T_{11}+\sqrt{\tfrac25}\,T_{31}\right),\qquad [H_Q,T_{31}]=\Delta\sqrt{\tfrac25}\,T_{21}.$$

Rank 3 is reached from rank 1 through rank 2. Accordingly, the expansion of $f_2$ begins with $\sqrt{3/5}\,\theta$ and that of $f_3$ with $-\sqrt6\,\theta^2/10$.

The other orders follow from the same phase factors. Diagonal operators are constant, and so is $T_{33}$, because $\varepsilon_1=\varepsilon_4$. In order two,

$$T_{22}\to T_{22}\cos\theta-iT_{32}\sin\theta,\qquad T_{32}\to T_{32}\cos\theta-iT_{22}\sin\theta .$$

Taking adjoints shows that the operators of order $-q$ evolve with the complex conjugates of the coefficients for order $q$.

## Consequences for a two-pulse sequence

Take $I=3/2$ and $\Omega=0$. Write $\rho=\tfrac14\mathbb 1+a\sigma$, with initial deviation $\sigma=T_{10}$ and a real constant $a$ small enough for the populations to be non-negative. The identity term is unchanged by any unitary evolution.

**Free induction signal.** A hard $\pi/2$ pulse about $y$ turns $I_z$ into $I_x$, so $\sigma$ becomes $(T_{1,-1}-T_{11})/\sqrt2$. After free evolution for a time $t$, equation (5) and its adjoint give

$$\sigma(t)=\frac{f_1\,(T_{1,-1}-T_{11})+if_2\,(T_{2,-1}+T_{21})+f_3\,(T_{3,-1}-T_{31})}{\sqrt2}.\tag{10}$$

Since $I_+=\sqrt{10}\,T_{1,-1}^\dagger$, the transverse spin is a projection on rank 1:

$$\langle I_+\rangle=\sqrt{10}\,a\,(T_{1,-1}|\sigma)=\sqrt5\,a\,f_1=\sqrt5\,a\,\frac{3e^{i\theta}+4+3e^{-i\theta}}{10}.$$

The three lines therefore have intensities in the ratio 3:4:3. The signal vanishes at $\cos\theta=-2/3$, where ranks 2 and 3 hold the weights $1/3$ and $2/3$. At $\theta=\pi$ the weight of rank 3 reaches its maximum of $24/25$. At $\theta=2\pi$ the whole weight has returned to rank 1.

**Triple-quantum coherence.** Order 3 requires rank 3. Starting from $T_{10}$, hard pulses alone cannot produce it, by statement 2, and free evolution alone cannot produce it, by statement 3. A second hard pulse can produce it from the rank-3 part of (10).

Let this pulse have flip angle $\beta$ about $x$, so that $\varphi=-\pi/2$. The phase factor in (3) for $q'=3$ is then $+1$ for $q=-1$ and $-1$ for $q=1$. The coefficient of $T_{33}$ becomes

$$c_{33}=\frac{f_3}{\sqrt2}\left[d^{\,3}_{3,-1}(\beta)+d^{\,3}_{31}(\beta)\right].$$

By (8), the bracket equals $\sqrt{15}\cos^2(\beta/2)\sin^2(\beta/2)=(\sqrt{15}/4)\sin^2\beta$. Hence

$$c_{33}=\frac{3\sqrt5}{20}\,(\cos\theta-1)\sin^2\beta .$$

Because $\sigma$ is Hermitian, $|c_{3,-3}|=|c_{33}|$. The combined weight of the orders $\pm3$ is

$$w=2|c_{33}|^2=\frac{9}{40}\,(1-\cos\theta)^2\sin^4\beta ,\tag{11}$$

which reaches $9/10$ at $\theta=\pi$ and $\beta=\pi/2$.

No unitary evolution of $T_{10}$ gives a larger value. The coefficient $c_{33}=-\langle\tfrac32|\sigma|-\tfrac32\rangle$ is a matrix element of $\sigma$ between unit vectors, so its modulus is at most the largest modulus of an eigenvalue of $\sigma$. Unitary evolution preserves these eigenvalues, which are $m/\sqrt5$. Thus $|c_{33}|\le3/(2\sqrt5)$ and $w\le9/10$.

## Numerical illustration: a model of the silicon vacancy in 4H-SiC

The vacancy is modelled as an electron spin $S=3/2$, with $\mathbf S$ in place of $\mathbf I$. It has an isotropic $g$ factor and an axial zero-field splitting whose axis lies along the static field $B$. In the laboratory frame,

$$H_{\mathrm{lab}}=\omega_0S_z+D\left(S_z^2-\tfrac54\right),\qquad \omega_0=\frac{g\mu_BB}{\hbar},$$

where $\mu_B$ is the Bohr magneton. The assumed parameters are $g$ = 2, $D/2\pi$ = 2 MHz and a pulse strength $\omega_1/2\pi$ = 50 MHz. The initial deviation is assumed to be $T_{10}$, and relaxation is excluded by P1. The numbers that follow are those of this model.

This Hamiltonian commutes with $S_z$. In the frame rotating at $\omega_0$ it takes the form (4), with $\Omega=0$ and $\Delta=2D$. At $B$ = 0.35 T the central line lies at 9.797 GHz, and the satellites lie 4 MHz to either side.

The table lists the normalised signal $f_1$ and the rank weights at a time $t$ after the first hard pulse, from (6). Its last column is the triple-quantum weight (11) produced by a hard $\pi/2$ pulse about $x$ applied at that time.

| $t$ (ns) | Signal $f_1$ | Rank 1, $f_1^2$ | Rank 2, $f_2^2$ | Rank 3, $f_3^2$ | $w$ |
|---|---|---|---|---|---|
| 25 | 0.885 | 0.784 | 0.207 | 0.009 | 0.008 |
| 50 | 0.585 | 0.343 | 0.543 | 0.115 | 0.107 |
| 75 | 0.215 | 0.046 | 0.543 | 0.411 | 0.386 |
| 100 | -0.085 | 0.007 | 0.207 | 0.785 | 0.736 |
| 125 | -0.200 | 0.040 | 0 | 0.960 | 0.900 |

The signal first crosses zero at $t=\arccos(-2/3)/\Delta$, which is 91.5 ns. The rank-3 weight peaks at $t=\pi/\Delta$, which is 125 ns and corresponds to the last row.

At the assumed pulse strength a $\pi/2$ pulse lasts 5 ns. Since $\|H_0\|=|\Delta|$ and $\|R\|=2$, equation (7) bounds the relative deviation $\|U_p-R\|/\|R\|$ of each pulse by $|\Delta|\tau/2$ = 0.063. Multiplying the $4\times4$ propagators, with $U_p$ in place of $R$ for both pulses and a free interval of 125 ns between them, gives a triple-quantum weight of 0.889, against 0.900 for hard pulses.